# Photocarrier density in a thin phase-change film after optical excitation: verification in Python

```python
"""Pair density in a thin film that absorbs light: n = F / (E d).
F: absorbed energy per area, E: photon energy, d: film thickness.
One electron-hole pair per absorbed photon, no recombination or escape.
The formula is compared with the depth average of the pair density
obtained from the optical field in an air / film / glass stack.
The program also sizes effects that the formula leaves out.
The optical field is in SI units, recombination and heating in cm-based units.
Film inputs are rough values for Te, except the Auger coefficient. That is an
assumed value of the size known for silicon; semiconductors with a gap near
0.3 eV often have a much larger one, which would leave fewer pairs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp

# Inputs of the problem
fluence = 10.0                    # J/m^2, equal to 1 mJ/cm^2
photon_eV = 1.5
thickness = 20e-9                 # m
# Rough material inputs
film_index = 5.0 + 2.0j
glass_index = 1.45
gap_eV = 0.33
mass_density = 6.2                # g/cm^3
molar_mass = 127.6                # g/mol
heat_capacity = 0.20              # J/(g K)
start_K, melting_K = 300.0, 720.0
auger_cm6 = 1e-30                 # cm^6/s

# Pair density from the formula
photon_J = photon_eV * const.e
photons_per_area = fluence / photon_J
density = fluence / (photon_J * thickness)
density_cm3 = density * 1e-6
energy_cm3 = fluence / thickness * 1e-6

# Optical field: unknowns are reflected r, forward a, backward b, transmitted t
wavelength = const.h * const.c / photon_J
k0 = 2 * np.pi / wavelength
phase = np.exp(1j * k0 * film_index * thickness)
matrix = np.array([
    [-1, 1, 1, 0],
    [1, film_index, -film_index, 0],
    [0, phase, 1 / phase, -1],
    [0, film_index * phase, -film_index / phase, -glass_index]])
r, a, b, t = np.linalg.solve(matrix, np.array([1, 1, 0, 0], dtype=complex))
reflected = abs(r)**2
transmitted = glass_index * abs(t)**2
absorbed = 1 - reflected - transmitted

z = np.linspace(0, thickness, 2001)
field = (a * np.exp(1j * k0 * film_index * z)
         + b * np.exp(-1j * k0 * film_index * z))
absorption_per_depth = k0 * (film_index**2).imag * np.abs(field)**2
assert abs(simpson(absorption_per_depth, x=z) - absorbed) < 1e-8

incident = fluence / absorbed
local_density = incident * absorption_per_depth / photon_J
mean_density = simpson(local_density, x=z) / thickness
assert abs(mean_density / density - 1) < 1e-7
front_ratio = local_density[0] / mean_density
back_ratio = local_density[-1] / mean_density
peak_ratio = local_density.max() / mean_density

# Pairs per atom
atoms_cm3 = mass_density * const.N_A / molar_mass
pairs_per_atom = density_cm3 / atoms_cm3


# Recombination in a rectangular pulse; y = n/(F/(E d)), s = time/duration
def surviving_fraction(duration):
    x = auger_cm6 * density_cm3**2 * duration
    solution = solve_ivp(lambda s, y: 1 - x * y**3, (0, 1), [0.0],
                         method="Radau", rtol=1e-9, atol=1e-11)
    assert solution.success
    return solution.y[0, -1], x


short_pulse, long_pulse = 50e-15, 1e-9
short_fraction, short_x = surviving_fraction(short_pulse)
long_fraction, long_x = surviving_fraction(long_pulse)
elapsed = quad(lambda y: 1 / (1 - short_x * y**3), 0, short_fraction)[0]
assert abs(elapsed - 1) < 1e-6
generation_cm3 = density_cm3 / long_pulse
steady_cm3 = (generation_cm3 / auger_cm6)**(1 / 3)
assert abs(long_fraction * density_cm3 / steady_cm3 - 1) < 1e-4

# Degeneracy, one spin-degenerate band of free-electron mass per carrier
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
fermi_eV = const.hbar**2 * k_fermi**2 / (2 * const.m_e) / const.e
radius = 40
box = 2 * np.pi * radius / k_fermi
m = np.arange(-radius, radius + 1)
squares = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2)
counted_density = 2 * np.count_nonzero(squares <= radius**2) / box**3
# A finite box leaves a small surface error in the number of states.
assert abs(counted_density / density - 1) < 0.005
separation_eV = gap_eV + 2 * fermi_eV
thermal_eV = const.k * start_K / const.e
max_pairs = int(np.floor(photon_eV / gap_eV))

# Heating before heat leaves the film, at constant heat capacity.
# The heat capacity of solid Te rises with temperature, so the temperatures
# come out too high and the energy to reach melting too low.
# Latent heat of melting is not included.
assert abs(heat_capacity * molar_mass / (3 * const.R) - 1) < 0.05
volume_heat = mass_density * heat_capacity
mean_rise = energy_cm3 / volume_heat
melting_energy = volume_heat * (melting_K - start_K)
peak_energy = energy_cm3 * peak_ratio

print("INPUTS")
print(f"Absorbed fluence: {fluence * 0.1:.2f} mJ/cm2")
print(f"Photon energy: {photon_eV:.2f} eV = {photon_J:.4e} J")
print(f"Film thickness: {thickness * 1e9:.1f} nm = {thickness * 100:.2e} cm")
print(f"Rough film index: {film_index.real:.1f} + {film_index.imag:.1f}i")
print(f"Glass index: {glass_index:.2f}")
print(f"Rough gap: {gap_eV:.2f} eV")
print(f"Rough mass density: {mass_density:.1f} g/cm3")
print(f"Molar mass: {molar_mass:.1f} g/mol")
print(f"Rough heat capacity: {heat_capacity:.2f} J/(g K)")
print(f"Start temperature: {start_K:.0f} K")
print(f"Rough melting temperature: {melting_K:.0f} K")
print(f"Assumed Auger coefficient: {auger_cm6:.1e} cm6/s")
print("PAIR DENSITY")
print(f"Absorbed energy per volume: {energy_cm3:.1f} J/cm3")
print(f"Absorbed photons per area: {photons_per_area * 1e-4:.4e} cm^-2")
print(f"Pair density from formula: {density_cm3:.4e} cm^-3")
print(f"Same density: {density * 1e-27:.3f} nm^-3")
print(f"Depth average from optical field: {mean_density * 1e-6:.4e} cm^-3")
print(f"Atomic density: {atoms_cm3:.2e} cm^-3")
print(f"Pairs per atom: {pairs_per_atom:.3f}")
print("OPTICS")
print(f"Vacuum wavelength: {wavelength * 1e9:.1f} nm")
print(f"Reflected fraction: {reflected:.3f}")
print(f"Transmitted fraction: {transmitted:.3f}")
print(f"Absorbed fraction: {absorbed:.3f}")
print(f"Incident fluence needed at fixed index: {incident * 0.1:.2f} mJ/cm2")
print(f"Density if 1 mJ/cm2 is incident: {density_cm3 * absorbed:.2e} cm^-3")
print(f"Front density / mean: {front_ratio:.3f}")
print(f"Back density / mean: {back_ratio:.3f}")
print(f"Largest density / mean: {peak_ratio:.3f}")
print("RECOMBINATION")
print(f"Short pulse: {short_pulse * 1e15:.0f} fs")
print(f"Fraction of formula density at its end: {short_fraction:.3f}")
print(f"Long pulse: {long_pulse * 1e9:.0f} ns")
print(f"Fraction of formula density at its end: {long_fraction:.4f}")
print(f"Density at end of long pulse: {long_fraction * density_cm3:.2e} cm^-3")
print("DEGENERACY AND PAIR YIELD")
print(f"Fermi energy per carrier type: {fermi_eV:.3f} eV")
print(f"Thermal energy kT at start: {thermal_eV:.4f} eV")
print(f"Quasi-Fermi separation at zero temperature: {separation_eV:.2f} eV")
print(f"Ceiling on pairs from one isolated photon, gap only: {max_pairs}")
print("HEATING")
print(f"Heat capacity per volume: {volume_heat:.2f} J/(cm3 K)")
print(f"Mean temperature rise: {mean_rise:.0f} K")
print(f"Mean final temperature: {start_K + mean_rise:.0f} K")
print(f"Energy to reach melting: {melting_energy:.0f} J/cm3")
print(f"Largest local absorbed energy: {peak_energy:.0f} J/cm3")
print("PASS")
```

Output:

```
INPUTS
Absorbed fluence: 1.00 mJ/cm2
Photon energy: 1.50 eV = 2.4033e-19 J
Film thickness: 20.0 nm = 2.00e-06 cm
Rough film index: 5.0 + 2.0i
Glass index: 1.45
Rough gap: 0.33 eV
Rough mass density: 6.2 g/cm3
Molar mass: 127.6 g/mol
Rough heat capacity: 0.20 J/(g K)
Start temperature: 300 K
Rough melting temperature: 720 K
Assumed Auger coefficient: 1.0e-30 cm6/s
PAIR DENSITY
Absorbed energy per volume: 500.0 J/cm3
Absorbed photons per area: 4.1610e+15 cm^-2
Pair density from formula: 2.0805e+21 cm^-3
Same density: 2.081 nm^-3
Depth average from optical field: 2.0805e+21 cm^-3
Atomic density: 2.93e+22 cm^-3
Pairs per atom: 0.071
OPTICS
Vacuum wavelength: 826.6 nm
Reflected fraction: 0.517
Transmitted fraction: 0.168
Absorbed fraction: 0.314
Incident fluence needed at fixed index: 3.18 mJ/cm2
Density if 1 mJ/cm2 is incident: 6.54e+20 cm^-3
Front density / mean: 0.813
Back density / mean: 1.123
Largest density / mean: 1.123
RECOMBINATION
Short pulse: 50 fs
Fraction of formula density at its end: 0.950
Long pulse: 1 ns
Fraction of formula density at its end: 0.0614
Density at end of long pulse: 1.28e+20 cm^-3
DEGENERACY AND PAIR YIELD
Fermi energy per carrier type: 0.594 eV
Thermal energy kT at start: 0.0259 eV
Quasi-Fermi separation at zero temperature: 1.52 eV
Ceiling on pairs from one isolated photon, gap only: 4
HEATING
Heat capacity per volume: 1.24 J/(cm3 K)
Mean temperature rise: 403 K
Mean final temperature: 703 K
Energy to reach melting: 521 J/cm3
Largest local absorbed energy: 561 J/cm3
PASS
```
